# Threshold and Weak-Coupling Asymptotics of Excitons in Time-Dependent HSE06: a program that tests the result

```python
"""
Result under test: the attraction -a*erfc(omega*r)/r between two particles of
reduced mass mu binds only if lambda = mu*a/omega exceeds a critical lambda_c;
with the HSE06 values of a and omega, GaAs-like masses lie far below it.
Hartree atomic units inside; x = omega*r; u = r*psi is the radial function;
kappa = decay constant of a bound state in units of omega.
Birman-Schwinger eigenvalue eta: largest eigenvalue of T^-1/2 |V| T^-1/2,
where T is the pair kinetic energy; a bound state exists only if eta > 1.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1, erfc
from pyscf.dft import libxc

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9


def erfc_shape(x):
    return math.erfc(x) / x


def hulthen_shape(x):
    return 1.0 / math.expm1(x)


def shoot(lam, kappa=0.0, shape=erfc_shape, x_end=8.0):
    """Integrate u'' = (kappa^2 - 2 lam shape) u outward from u(0)=0, u'(0)=1.
    Returns u, u' and the integral of shape*u^2 at x_end."""
    x0 = 1e-6

    def rhs(x, y):
        s = shape(x)
        return [y[1], (kappa**2 - 2 * lam * s) * y[0], s * y[0]**2]

    start = [x0 - lam * x0**2, 1 - 2 * lam * x0, x0**2 / 2]
    sol = solve_ivp(rhs, (x0, x_end), start, method="DOP853",
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[:, -1]


def coupling_for(kappa):
    """Coupling at which the lowest state has decay constant kappa."""
    def mismatch(lam):
        u, du, _ = shoot(lam, kappa)
        return du + kappa * u
    return brentq(mismatch, 0.9, 2.5, xtol=1e-11)


# ---- critical coupling from the zero-energy equation
hulthen_c = brentq(lambda g: shoot(g, 0.0, hulthen_shape, 35.0)[1],
                   0.2, 1.5, xtol=1e-11)
assert abs(hulthen_c - 0.5) < 1e-6
lam_c = coupling_for(0.0)

# ---- lower and upper bounds
range_integral = quad(math.erfc, 0, 10)[0]
bargmann = 1 / (2 * range_integral)
assert abs(bargmann - math.sqrt(math.pi) / 2) < 1e-9


def trial_bound(beta):
    integral = quad(lambda x: erfc_shape(x) * math.expm1(-beta * x)**2,
                    0, 8)[0]
    return beta / (4 * integral)


trial = minimize_scalar(trial_bound, bounds=(0.2, 8), method="bounded")
assert bargmann < lam_c < trial.fun

# ---- independent momentum-space road


def infinite_mesh(n, scale):
    t, w = np.polynomial.legendre.leggauss(n)
    return scale * (1 + t) / (1 - t), w * 2 * scale / (1 - t)**2


def exchange_operator(k, w, kinetic, a, omega):
    def primitive(q):
        q = np.maximum(q, 1e-9 * omega)
        return np.log(q) + 0.5 * exp1(q**2 / (4 * omega**2))
    kernel = (primitive(k[:, None] + k[None, :])
              - primitive(np.abs(k[:, None] - k[None, :])))
    f = np.sqrt(w / kinetic)
    return a / math.pi * kernel * np.outer(f, f)


def largest(matrix):
    return np.linalg.eigvalsh(matrix)[-1]


k_inf, w_inf = infinite_mesh(500, 2.0)
unit_operator = exchange_operator(k_inf, w_inf, k_inf**2 / 2, 1.0, 1.0)
lam_c_momentum = 1 / largest(unit_operator)
assert abs(lam_c_momentum / lam_c - 1) < 5e-4

# ---- threshold law kappa = C (lambda - lambda_c)
u_end, _, weight = shoot(lam_c)
slope = 2 * weight / u_end**2
s1 = (coupling_for(0.01) - lam_c) / 0.01
s2 = (coupling_for(0.02) - lam_c) / 0.02
slope_numeric = 1 / (2 * s1 - s2)     # removes the term linear in kappa
assert abs(slope_numeric / slope - 1) < 3e-3

# ---- HSE06 and rough GaAs-like parameters
omega, long_range, short_extra = libxc.rsh_coeff("HSE06")
a = long_range + short_extra
assert abs(long_range) < 1e-12 and abs(a - 0.25) < 1e-12
m_e, m_h, eps, lattice_nm, cap_ev = 0.067, 0.5, 13.0, 0.565, 3.5
mu = m_e * m_h / (m_e + m_h)
lam = mu * a / omega
lam_heavy_hole_limit = m_e * a / omega
mu_c = lam_c * omega / a
assert lam < lam_heavy_hole_limit < lam_c

# ---- enhancement of |psi(0)|^2 at the gap, two roads
enhancement = 1 / shoot(lam)[1]**2
source = 4 * math.pi / k_inf**2 * (-np.expm1(-k_inf**2 / 4)) * lam
f_inf = np.sqrt(w_inf / (k_inf**2 / 2)) * k_inf
y = np.linalg.solve(np.eye(len(k_inf)) - lam * unit_operator, f_inf * source)
enhancement_momentum = (1 + f_inf @ y / (2 * math.pi**2))**2
assert abs(enhancement_momentum / enhancement - 1) < 3e-3

# ---- direct diagonalization in a spherical box


def box_ground(mass, potential, radius, n):
    h = radius / (n + 1)
    r = h * np.arange(1, n + 1)
    return eigh_tridiagonal(1 / (mass * h**2) + potential(r),
                            np.full(n - 1, -1 / (2 * mass * h**2)),
                            select="i", select_range=(0, 0),
                            eigvals_only=True)[0]


def hse_attraction(r):
    return -a * erfc(omega * r) / r


exciton_radius = eps / mu
coulomb_binding = mu / (2 * eps**2)
box = 25 * exciton_radius
e_coulomb = box_ground(mu, lambda r: -1 / (eps * r), box, 6000)
e_hse = box_ground(mu, hse_attraction, box, 6000)
assert abs(-e_coulomb / coulomb_binding - 1) < 1e-3
assert e_hse > 0

# ---- control: a heavy pair that does bind
mu_heavy = 1.0
lam_heavy = mu_heavy * a / omega


def heavy_mismatch(kappa):
    u, du, _ = shoot(lam_heavy, kappa)
    return du + kappa * u


kappa_heavy = brentq(heavy_mismatch, 1e-4, lam_heavy)
bind_heavy = (omega * kappa_heavy)**2 / (2 * mu_heavy)
e_heavy_box = box_ground(mu_heavy, hse_attraction, 250.0, 6000)
assert lam_heavy > lam_c
assert abs(-e_heavy_box / bind_heavy - 1) < 5e-3

# ---- neglected effects: saturating bands and semilocal contact attraction
cell = (lattice_nm / BOHR_NM)**3 / 4
k_zone = (6 * math.pi**2 / cell)**(1 / 3)
density = 8 / cell
f_x = -(1 / 3) * (3 / math.pi)**(1 / 3) * density**(-2 / 3)
f_x_libxc = libxc.eval_xc("slater,", np.array([density]), spin=0,
                          deriv=2)[2][0]
assert abs(float(np.ravel(f_x_libxc)[0]) / f_x - 1) < 1e-6
contact = 2 * abs(f_x)


def zone_eta(cap, use_exchange=True, use_contact=True, n=200):
    t, w = np.polynomial.legendre.leggauss(n)
    k, w = k_zone * (1 + t) / 2, w * k_zone / 2
    kinetic = 1 / (2 * mu / k**2 + 1 / cap)
    total = np.zeros((n, n))
    if use_exchange:
        total += exchange_operator(k, w, kinetic, a, omega)
    if use_contact:
        f = k * np.sqrt(w / kinetic)
        total += contact / (2 * math.pi**2) * np.outer(f, f)
    return largest(total)


cap = cap_ev / HARTREE_EV
eta_exchange = zone_eta(cap, use_contact=False)
eta_contact = zone_eta(cap, use_exchange=False)
eta_both = zone_eta(cap)
mesh_shift = abs(eta_both - zone_eta(cap, n=100))
assert abs(eta_contact / (contact / cell * (1 / cap + 6 * mu / k_zone**2))
           - 1) < 1e-8
assert mesh_shift < 1e-4
assert eta_exchange < eta_both < 1
cap_c_exchange = brentq(lambda c: zone_eta(c, use_contact=False) - 1,
                        0.005, 0.5)
cap_c_both = brentq(lambda c: zone_eta(c) - 1, 0.005, 0.5)

# ---- output
kinetic_at_omega = omega**2 / (2 * mu)
thermal = const.k * 300 / const.e * 1e3
print(f"Hulthen threshold from the same solver (exact 1/2): {hulthen_c:.7f}")
print(f"critical lambda_c, zero-energy equation: {lam_c:.6f}")
print(f"critical lambda_c, momentum space: {lam_c_momentum:.6f}")
print(f"Bargmann lower bound on lambda_c: {bargmann:.6f}")
print(f"trial-function upper bound on lambda_c: {trial.fun:.6f}")
print(f"best trial exponent beta: {trial.x:.4f}")
print(f"threshold slope C from integral: {slope:.4f}")
print(f"threshold slope C from bound states: {slope_numeric:.4f}")
print(f"HSE06 exchange fraction a: {a:.3f}")
print(f"HSE06 omega: {omega:.3f} 1/bohr")
print(f"HSE06 range 1/omega: {BOHR_NM / omega:.3f} nm")
print(f"critical reduced mass for HSE06: {mu_c:.4f} m0")
print(f"input electron mass (rough): {m_e:.3f} m0")
print(f"input heavy-hole mass (rough): {m_h:.2f} m0")
print(f"input dielectric constant (rough): {eps:.1f}")
print(f"input lattice constant (rough): {lattice_nm:.3f} nm")
print(f"reduced mass: {mu:.4f} m0")
print(f"lambda for the example: {lam:.4f}")
print(f"lambda_c / lambda: {lam_c / lam:.2f}")
print(f"lambda with infinite hole mass: {lam_heavy_hole_limit:.4f}")
print(f"exchange fraction a needed to bind: {lam_c * omega / mu:.3f}")
print(f"omega needed to bind at a=0.25: {mu * a / lam_c:.5f} 1/bohr")
print(f"range 1/omega needed to bind: {BOHR_NM * lam_c / (mu * a):.2f} nm")
print(f"gap enhancement S, radial equation: {enhancement:.4f}")
print(f"gap enhancement S, momentum space: {enhancement_momentum:.4f}")
print(f"box radius: {box * BOHR_NM:.1f} nm")
print(f"lowest box level, HSE06 attraction: {e_hse * HARTREE_EV * 1e3:.4f} meV")
print(f"lowest box level, screened Coulomb: "
      f"{e_coulomb * HARTREE_EV * 1e3:.4f} meV")
print(f"Coulomb exciton binding, formula: "
      f"{coulomb_binding * HARTREE_EV * 1e3:.4f} meV")
print(f"Coulomb exciton radius: {exciton_radius * BOHR_NM:.2f} nm")
print(f"thermal energy at 300 K: {thermal:.2f} meV")
print(f"control pair reduced mass: {mu_heavy:.1f} m0")
print(f"control pair lambda: {lam_heavy:.4f}")
print(f"control pair kappa: {kappa_heavy:.4f}")
print(f"control pair binding, shooting: {bind_heavy * HARTREE_EV * 1e3:.2f} meV")
print(f"control pair binding, box: {-e_heavy_box * HARTREE_EV * 1e3:.2f} meV")
print(f"parabolic pair energy at k=omega: "
      f"{kinetic_at_omega * HARTREE_EV:.3f} eV")
print(f"primitive cell volume: {cell:.1f} bohr^3")
print(f"zone sphere radius: {k_zone:.4f} 1/bohr")
print(f"mean valence density: {density:.5f} 1/bohr^3")
print(f"local exchange kernel f_x: {f_x:.3f} hartree bohr^3")
print(f"contact energy 2|f_x|/cell: {contact / cell * HARTREE_EV:.3f} eV")
print(f"input pair-energy cap (rough): {cap_ev:.2f} eV")
print(f"eta, saturating bands, exchange only: {eta_exchange:.4f}")
print(f"eta, saturating bands, contact only: {eta_contact:.4f}")
print(f"eta, saturating bands, both: {eta_both:.4f}")
print(f"shift of eta from 100 to 200 mesh points: {mesh_shift:.1e}")
print(f"critical cap, exchange only: {cap_c_exchange * HARTREE_EV:.3f} eV")
print(f"critical cap, exchange and contact: {cap_c_both * HARTREE_EV:.3f} eV")
print("OK")
```

Printed output:

```
Hulthen threshold from the same solver (exact 1/2): 0.5000000
critical lambda_c, zero-energy equation: 1.424390
critical lambda_c, momentum space: 1.424390
Bargmann lower bound on lambda_c: 0.886227
trial-function upper bound on lambda_c: 1.425018
best trial exponent beta: 3.1376
threshold slope C from integral: 1.1423
threshold slope C from bound states: 1.1423
HSE06 exchange fraction a: 0.250
HSE06 omega: 0.110 1/bohr
HSE06 range 1/omega: 0.481 nm
critical reduced mass for HSE06: 0.6267 m0
input electron mass (rough): 0.067 m0
input heavy-hole mass (rough): 0.50 m0
input dielectric constant (rough): 13.0
input lattice constant (rough): 0.565 nm
reduced mass: 0.0591 m0
lambda for the example: 0.1343
lambda_c / lambda: 10.61
lambda with infinite hole mass: 0.1523
exchange fraction a needed to bind: 2.652
omega needed to bind at a=0.25: 0.01037 1/bohr
range 1/omega needed to bind: 5.10 nm
gap enhancement S, radial equation: 1.3678
gap enhancement S, momentum space: 1.3678
box radius: 291.1 nm
lowest box level, HSE06 attraction: 0.0751 meV
lowest box level, screened Coulomb: -4.7566 meV
Coulomb exciton binding, formula: 4.7566 meV
Coulomb exciton radius: 11.64 nm
thermal energy at 300 K: 25.85 meV
control pair reduced mass: 1.0 m0
control pair lambda: 2.2727
control pair kappa: 0.9332
control pair binding, shooting: 143.36 meV
control pair binding, box: 143.34 meV
parabolic pair energy at k=omega: 2.786 eV
primitive cell volume: 304.3 bohr^3
zone sphere radius: 0.5795 1/bohr
mean valence density: 0.02629 1/bohr^3
local exchange kernel f_x: -3.712 hartree bohr^3
contact energy 2|f_x|/cell: 0.664 eV
input pair-energy cap (rough): 3.50 eV
eta, saturating bands, exchange only: 0.4203
eta, saturating bands, contact only: 0.2155
eta, saturating bands, both: 0.6276
shift of eta from 100 to 200 mesh points: 7.8e-16
critical cap, exchange only: 1.307 eV
critical cap, exchange and contact: 2.056 eV
OK
```
